# Fermi velocity of the electron gas with erfc-screened exchange: a program that tests the result

```python
"""
Result under test (Hartree atomic units, unpolarized 3D electron gas):
with the exchange interaction erfc(omega r)/r the Fermi velocity is
  v_F = kF + (1/2pi) [Ein(T) - 2 + 2 (1 - exp(-T))/T],  T = (kF/omega)^2,
which for omega << kF becomes
  v_F = kF + (1/pi) [ln(kF/omega) + gamma/2 - 1] + omega^2/(pi kF^2).
Symbols: kF Fermi wavevector, omega screening parameter, k wavevector,
Sigma(k) exchange self-energy, slope = dSigma/dk, gamma Euler's constant,
Ein(x) = integral from 0 to x of (1 - exp(-t))/t dt.
"""
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import quad
from scipy.special import erf, erfc, exp1, spherical_jn

GAMMA = float(np.euler_gamma)
PI = np.pi


# ---------- derived formulas ----------
def ein(x):
    if x < 1e-3:
        return x - x**2 / 4 + x**3 / 18
    return GAMMA + np.log(x) + exp1(x)


def sigma_formula(k, kf, om):
    a, b = (k - kf) / (2 * om), (k + kf) / (2 * om)
    log_part = (kf**2 - k**2) / (4 * k) * (ein(b * b) - ein(a * a))
    erf_part = np.sqrt(PI) * om * (erf(b) - erf(a))
    exp_part = om**2 / k * (np.exp(-b * b) - np.exp(-a * a))
    return -(kf + log_part - erf_part - exp_part) / PI


def sigma_zero_formula(kf, om):
    return -2 / PI * (kf - np.sqrt(PI) * om * erf(kf / (2 * om)))


def slope_formula(k, kf, om):
    a2, b2 = ((k - kf) / (2 * om))**2, ((k + kf) / (2 * om))**2
    first = (k**2 + kf**2) * (ein(b2) - ein(a2))
    second = 4 * om**2 * (b2 - a2 + np.exp(-b2) - np.exp(-a2))
    return (first - second) / (4 * PI * k**2)


def fermi_slope_formula(kf, om):
    t = (kf / om)**2
    return (ein(t) - 2 - 2 * np.expm1(-t) / t) / (2 * PI)


def fermi_slope_asymptotic(kf, om):
    return (np.log(kf / om) + GAMMA / 2 - 1) / PI


def bare_slope_formula(k, kf):
    log_term = np.log(abs((k + kf) / (k - kf)))
    return ((k**2 + kf**2) * log_term - 2 * k * kf) / (2 * PI * k**2)


# ---------- independent numerical roads ----------
def radial_grid(r_max, width):
    panels = int(np.ceil(r_max / width))
    h = r_max / panels
    x, w = np.polynomial.legendre.leggauss(16)
    r = (np.arange(panels)[:, None] * h + (x + 1) * h / 2).ravel()
    return r, np.tile(w * h / 2, panels)


def density_matrix(r, kf):
    """One-spin density matrix of the filled Fermi sphere."""
    return kf**3 / (2 * PI**2) * spherical_jn(1, kf * r) / (kf * r)


def sigma_real_space(k, kf, om):
    r, w = radial_grid(6.5 / om, min(1.0, 0.5 / om))
    f = r * density_matrix(r, kf) * erfc(om * r) * spherical_jn(0, k * r)
    return -4 * PI * np.dot(w, f)


def slope_real_space(k, kf, om):
    r, w = radial_grid(6.5 / om, min(1.0, 0.5 / om))
    f = r**2 * density_matrix(r, kf) * erfc(om * r) * spherical_jn(1, k * r)
    return 4 * PI * np.dot(w, f)


def sigma_momentum_space(k, kf, om):
    x, w = np.polynomial.legendre.leggauss(240)
    p, wp = (x + 1) * kf / 2, w * kf / 2
    q2 = k**2 + p[:, None]**2 - 2 * k * p[:, None] * x[None, :]
    v = -4 * PI * np.expm1(-q2 / (4 * om**2)) / q2
    return -np.einsum("i,j,ij->", wp * p**2, w, v) / (4 * PI**2)


def sharp_cutoff_slope(kf, radius):
    r, w = radial_grid(radius, 1.0)
    f = r**2 * density_matrix(r, kf) * spherical_jn(1, kf * r)
    return 4 * PI * np.dot(w, f)


rs, omega = 2.0, 0.1
kF = (9 * PI / 4)**(1 / 3) / rs

# Fourier transform of the screened interaction
for q in (0.05, 0.3, 1.5):
    radial = quad(lambda r: erfc(omega * r) * np.sin(q * r), 0, 65,
                  limit=400, epsabs=1e-12)[0]
    v_q = 4 * PI / q**2 * (1 - np.exp(-q**2 / (4 * omega**2)))
    assert abs(4 * PI / q * radial / v_q - 1) < 1e-8

# self-energy: closed form against both definitions
for ratio in (0.3, 0.7, 1.0, 1.4):
    closed = sigma_formula(ratio * kF, kF, omega)
    assert abs(closed - sigma_real_space(ratio * kF, kF, omega)) < 1e-9
    assert abs(closed - sigma_momentum_space(ratio * kF, kF, omega)) < 1e-7
assert abs(sigma_zero_formula(kF, omega)
           - sigma_real_space(1e-7, kF, omega)) < 1e-9

# slope: formula against finite differences of the real-space self-energy
step = 2e-4
for ratio in (0.7, 0.95, 1.0, 1.3):
    k = ratio * kF
    numeric = (sigma_real_space(k + step, kF, omega)
               - sigma_real_space(k - step, kF, omega)) / (2 * step)
    assert abs(numeric - slope_formula(k, kF, omega)) < 1e-6
    if ratio == 1.0:
        fd_slope = numeric
        assert abs(numeric - fermi_slope_formula(kF, omega)) < 1e-6

# small-omega law, including its first correction
for om in (0.1, 0.03, 0.01):
    remainder = slope_real_space(kF, kF, om) - fermi_slope_asymptotic(kF, om)
    assert abs(remainder - om**2 / (PI * kF**2)) < 1e-8

# monotonic fall with omega, positivity, and the strong-screening limit
scan = [slope_real_space(kF, kF, om) for om in (0.01, 0.1, 0.5, 1.0, 5.0)]
assert all(x > y > 0 for x, y in zip(scan, scan[1:]))
assert abs(scan[-1] / (kF**4 / (24 * PI * 5.0**4)) - 1) < 0.02

# bare exchange: slope formula outside and inside the Fermi sphere
mp.mp.dps = 25


def sigma_bare_quadrature(k):
    pts = [0, 0.9 * kF, 0.99 * kF, kF]
    val = mp.quad(lambda p: p * mp.log((k + p) / (k - p)), pts)
    return -val / (mp.pi * k)


k_out, h_out = mp.mpf(1.01 * kF), mp.mpf("1e-5")
bare_fd = float((sigma_bare_quadrature(k_out + h_out)
                 - sigma_bare_quadrature(k_out - h_out)) / (2 * h_out))
assert abs(bare_fd - bare_slope_formula(1.01 * kF, kF)) < 2e-6
assert abs(slope_real_space(0.7 * kF, kF, 1e-3)
           - bare_slope_formula(0.7 * kF, kF)) < 1e-7
for d in (1e-5, -1e-5):
    law = (np.log(2 / abs(d)) - 1) / PI
    assert abs(bare_slope_formula(kF * (1 + d), kF) - law) < 1e-4

# crossover of the logarithm near kF when omega << kF
om = 1e-4
for multiple in (0.0, 1.0, 4.0, -4.0):
    delta = multiple * om
    near = fermi_slope_asymptotic(kF, om) - ein(delta**2 / (4 * om**2)) / (2 * PI)
    assert abs(slope_real_space(kF + delta, kF, om) - near) < 2e-3

# sharp cutoff of the bare interaction: logarithm of the cutoff radius
for radius in (1000.0, 4000.0):
    law = (np.log(2 * kF * radius) + GAMMA - 1) / PI
    assert abs(sharp_cutoff_slope(kF, radius) - law) < 5e-4
# screened slope as Gaussian-weighted average of sharp-cutoff slopes
R, wR = radial_grid(6.5 / omega, 1.0)
cut = np.array([sharp_cutoff_slope(kF, x) for x in R])
average = np.dot(wR, 2 * omega / np.sqrt(PI) * np.exp(-(omega * R)**2) * cut)
assert abs(average - fermi_slope_formula(kF, omega)) < 1e-7

# ---------- worked example ----------
hartree_ev = constants.physical_constants["Hartree energy in eV"][0]
velocity_si = constants.physical_constants["atomic unit of velocity"][0]
s0, sf = sigma_zero_formula(kF, omega), sigma_formula(kF, kF, omega)
b0, bf = -2 * kF / PI, -kF / PI
slope = fermi_slope_formula(kF, omega)
vf = kF + slope
width_free = kF**2 / 2
width_scr, width_bare = width_free + sf - s0, width_free + bf - b0
print(f"rs = {rs:.1f} bohr")
print(f"omega = {omega:.1f} 1/bohr")
print(f"kF = {kF:.6f} 1/bohr")
print(f"kF/omega = {kF / omega:.5f}")
print(f"T = (kF/omega)^2 = {(kF / omega)**2:.4f}")
print(f"Sigma(0) screened = {s0:.6f} hartree")
print(f"Sigma(kF) screened = {sf:.6f} hartree")
print(f"Sigma(0) bare = {b0:.6f} hartree")
print(f"Sigma(kF) bare = {bf:.6f} hartree")
print(f"bandwidth free = {width_free:.6f} hartree")
print(f"bandwidth screened exchange = {width_scr:.6f} hartree")
print(f"bandwidth screened exchange = {width_scr * hartree_ev:.3f} eV")
print(f"bandwidth bare exchange = {width_bare:.6f} hartree")
print(f"ln(kF/omega) = {np.log(kF / omega):.6f}")
print(f"gamma/2 - 1 = {GAMMA / 2 - 1:.6f}")
print(f"(omega/kF)^2 = {(omega / kF)**2:.6f}")
print(f"slope at kF, formula = {slope:.6f} a.u.")
print(f"slope at kF, finite difference = {fd_slope:.6f} a.u.")
print(f"slope at kF, average of sharp cutoffs = {average:.6f} a.u.")
print(f"v_F = {vf:.6f} a.u.")
print(f"v_F = {vf * velocity_si:.4e} m/s")
print(f"v_F/kF = {vf / kF:.5f}")
print(f"density of states / free value = {kF / vf:.5f}")
print(f"sharp radius equivalent only for large kF*R = {np.exp(-GAMMA / 2) / (2 * omega):.4f} bohr")
print("omega (1/bohr) | slope | asymptotic | ln(kF/omega)/pi (a.u.)")
for om in (0.3, 0.1, 0.03, 0.01, 0.001):
    print(f"{om:6.3f} | {fermi_slope_formula(kF, om):.5f} | "
          f"{fermi_slope_asymptotic(kF, om):.5f} | {np.log(kF / om) / PI:.5f}")
print("k/kF - 1 | bare slope | screened slope, omega = 0.1 (a.u.)")
for d in (0.3, 0.1, 1e-2, 1e-3, 1e-4, 1e-6):
    k = kF * (1 + d)
    print(f"{d:.0e} | {bare_slope_formula(k, kF):.5f} | "
          f"{slope_formula(k, kF, omega):.5f}")
print("every check passed")
```

Running it gives:

```
rs = 2.0 bohr
omega = 0.1 1/bohr
kF = 0.959579 1/bohr
kF/omega = 9.59579
T = (kF/omega)^2 = 92.0792
Sigma(0) screened = -0.498049 hartree
Sigma(kF) screened = -0.252342 hartree
Sigma(0) bare = -0.610887 hartree
Sigma(kF) bare = -0.305444 hartree
bandwidth free = 0.460396 hartree
bandwidth screened exchange = 0.706103 hartree
bandwidth screened exchange = 19.214 eV
bandwidth bare exchange = 0.765840 hartree
ln(kF/omega) = 2.261325
gamma/2 - 1 = -0.711392
(omega/kF)^2 = 0.010860
slope at kF, formula = 0.496816 a.u.
slope at kF, finite difference = 0.496816 a.u.
slope at kF, average of sharp cutoffs = 0.496816 a.u.
v_F = 1.456395 a.u.
v_F = 3.1861e+06 m/s
v_F/kF = 1.51774
density of states / free value = 0.65887
sharp radius equivalent only for large kF*R = 3.7465 bohr
omega (1/bohr) | slope | asymptotic | ln(kF/omega)/pi (a.u.)
 0.300 | 0.17477 | 0.14366 | 0.37010
 0.100 | 0.49682 | 0.49336 | 0.71980
 0.030 | 0.87691 | 0.87660 | 1.10304
 0.010 | 1.22633 | 1.22629 | 1.45274
 0.001 | 1.95923 | 1.95923 | 2.18567
k/kF - 1 | bare slope | screened slope, omega = 0.1 (a.u.)
3e-01 | 0.27115 | 0.26580
1e-01 | 0.59563 | 0.43669
1e-02 | 1.35631 | 0.49310
1e-03 | 2.09919 | 0.49647
1e-04 | 2.83380 | 0.49678
1e-06 | 4.29994 | 0.49682
every check passed
```
